# Equivalent constant-stress time of a voltage ramp and of a staircase

**Lecturer:** Take one HfO₂ gate stack at a fixed temperature. Held at a constant voltage $V>0$, it breaks down after a time $\tau(V)$, which decreases as $V$ rises. Let $D$ be its consumed fraction of life, with $D=0$ when fresh and $D=1$ at breakdown. The central premise is that the rate of consumption depends on the present voltage alone:

$$\frac{dD}{dt}=\frac{1}{\tau(V(t))}.$$

At constant $V$ this gives $D=t/\tau(V)$, which reaches 1 at $t=\tau(V)$, as it must.

**Student:** Why should damage grow linearly in time? Suppose defects speed up the creation of further defects.

**Lecturer:** Let a defect measure $x$ grow from 0 to a critical value $x_c$ by $dx/dt=g(x)\,a(V)$, with $g>0$ and $C=\int_0^{x_c}dx/g(x)$ finite. At constant voltage, separating variables gives $C=a(V)\,\tau(V)$. Now define

$$D=\frac1C\int_0^x\frac{dx'}{g(x')}.$$

Then $dD/dt=(1/C)(1/g)(g\,a)=a/C=1/\tau(V)$. So $x$ may accelerate, and $D$ still obeys the premise. What I need is that the voltage enters as a separate factor, with the same $g$ and $x_c$ at every voltage.

## What is being equated

**Student:** Then what does "equivalent time" mean?

**Lecturer:** Let a stress $V(t)$ end at time $t_{\rm end}$ with breakdown at voltage $V_{\rm bd}$. The equivalent time $t_{\rm eq}$ is the time at constant $V_{\rm bd}$ that consumes the same fraction of life:

$$\frac{t_{\rm eq}}{\tau(V_{\rm bd})}=\int_0^{t_{\rm end}}\frac{dt}{\tau(V(t))}.$$

Multiplying by $\tau(V_{\rm bd})$ gives

$$t_{\rm eq}=\int_0^{t_{\rm end}}w(V(t))\,dt,\qquad w(V)=\frac{\tau(V_{\rm bd})}{\tau(V)}.$$

The weight $w$ rises with voltage and equals 1 at $V_{\rm bd}$. Since the stress ended in breakdown, the integral of $1/\tau$ is 1, so $t_{\rm eq}=\tau(V_{\rm bd})$.

For a linear ramp $V=Rt$ from zero, $dt=dV/R$, and therefore

$$t_{\rm ramp}=\frac1R\int_0^{V_{\rm bd}}w(V)\,dV.$$

## The ramp under three laws

**Student:** Start with the exponential law.

**Lecturer:** Let $\tau=\tau_E e^{-\gamma V}$ with $\gamma>0$, over the whole range from 0 to $V_{\rm bd}$. The prefactor cancels and $w=e^{-\gamma(V_{\rm bd}-V)}$. With $u=V_{\rm bd}-V$,

$$t_{\rm ramp}=\frac1R\int_0^{V_{\rm bd}}e^{-\gamma u}\,du=\frac{1-e^{-\gamma V_{\rm bd}}}{\gamma R}.$$

**Student:** This law consumes life even at zero volts. Why should I trust an integral that starts there?

**Lecturer:** Check how much the low voltages contribute. The part of the ramp below some $V_0<V_{\rm bd}$ supplies the fraction

$$\frac{e^{-\gamma(V_{\rm bd}-V_0)}-e^{-\gamma V_{\rm bd}}}{1-e^{-\gamma V_{\rm bd}}}<e^{-\gamma(V_{\rm bd}-V_0)}.$$

To see the inequality, write $p=e^{-\gamma(V_{\rm bd}-V_0)}$ and $s=e^{-\gamma V_{\rm bd}}$. Then $(p-s)/(1-s)<p$ is the same as $ps<s$, which holds because $p<1$. The contribution from below $V_0$ thus falls exponentially with the distance from $V_{\rm bd}$.

**Student:** And the power law?

**Lecturer:** Let $\tau=\tau_P(V/V_1)^{-n}$, with $n>0$ and a fixed voltage $V_1$ that makes the base dimensionless. Then $w=(V/V_{\rm bd})^n$, and

$$t_{\rm ramp}=\frac{1}{R\,V_{\rm bd}^{\,n}}\,\frac{V_{\rm bd}^{\,n+1}}{n+1}=\frac{V_{\rm bd}}{(n+1)R}.$$

**Student:** For the $1/V$ law I have seen $V_{\rm bd}^2/(GR)$ with the word "about" in front. About in what sense?

**Lecturer:** Let $\tau=\tau_G e^{G/V}$ with $G>0$, so that $w=\exp[-G(1/V-1/V_{\rm bd})]$. Substitute $x=V_{\rm bd}/V-1$. Then $V=V_{\rm bd}/(1+x)$ and $dV=-V_{\rm bd}\,dx/(1+x)^2$. As $V$ goes from 0 to $V_{\rm bd}$, $x$ goes from $\infty$ to 0, and the minus sign reverses the limits. With $g=G/V_{\rm bd}$,

$$t_{\rm ramp}=\frac{V_{\rm bd}}{R}\int_0^\infty\frac{e^{-gx}}{(1+x)^2}\,dx.$$

Now bound the denominator. For $x\ge0$,

$$(1+x)^2(1-2x)=1-3x^2-2x^3\le1,$$

so $1-2x\le(1+x)^{-2}\le1$. Using $\int_0^\infty e^{-gx}dx=1/g$ and $\int_0^\infty x\,e^{-gx}dx=1/g^2$,

$$\frac{V_{\rm bd}^2}{GR}\left(1-\frac{2V_{\rm bd}}{G}\right)<t_{\rm ramp}<\frac{V_{\rm bd}^2}{GR}.$$

That is the meaning of "about": the simple form is an upper bound, and its relative excess over the integral tends to zero as $G/V_{\rm bd}\to\infty$.

## One slope behind three formulas

**Student:** Three laws, three unrelated formulas. Is there a pattern?

**Lecturer:** Define the local slope at breakdown, $\gamma_{\rm bd}=-\,d\ln\tau/dV$ at $V=V_{\rm bd}$. It equals $\gamma$ for the exponential law, $n/V_{\rm bd}$ for the power law and $G/V_{\rm bd}^2$ for the $1/V$ law. In these terms the power-law time is $1/[(\gamma_{\rm bd}+1/V_{\rm bd})R]$. When $\gamma_{\rm bd}V_{\rm bd}\gg1$, all three times approach $1/(\gamma_{\rm bd}R)$.

**Student:** If I give all three laws the same slope, which one yields the longest time?

**Lecturer:** Put $v=V/V_{\rm bd}$ and $m=\gamma_{\rm bd}V_{\rm bd}$. The logarithms of the weights are $m(v-1)$, $m\ln v$ and $m(1-1/v)$, in the order exponential, power, $1/V$. For $0<v<1$,

$$v-1>\ln v>1-\frac1v.$$

The left inequality is the standard bound on the logarithm, and the right one is the same bound applied to $1/v$. The weights are ordered at every voltage below $V_{\rm bd}$, so the integrals are too: exponential longest, $1/V$ shortest.

## The staircase

**Student:** My instrument does not ramp. It steps and waits.

**Lecturer:** Then let the levels be $V_j=j\,\Delta V$ for $j=1,\dots,N$, with $V_N=V_{\rm bd}$. Each level is held for $\Delta t$, the jumps take no time, and breakdown comes at the end of the last hold. The integral becomes a sum:

$$t_{\rm stair}=\Delta t\sum_{j=1}^{N}w(V_j).$$

For the exponential law, count down from the top with $k=N-j$ and set $q=e^{-\gamma\Delta V}$. Then $w(V_j)=q^k$. The sum $S=1+q+\dots+q^{N-1}$ satisfies $S-qS=1-q^N$, so

$$t_{\rm stair}=\Delta t\,\frac{1-e^{-N\gamma\Delta V}}{1-e^{-\gamma\Delta V}}\;\longrightarrow\;\frac{\Delta t}{1-e^{-\gamma\Delta V}}\qquad(N\gamma\Delta V\gg1).$$

This limit is the long-staircase result.

**Student:** Breakdown does not wait politely for the end of a step.

**Lecturer:** If it comes after a fraction $f$ of the last hold, with $0<f\le1$, the missing part has weight 1. Subtract it:

$$t_{\rm eq}=t_{\rm stair}-(1-f)\,\Delta t.$$

If the record does not resolve $f$, the equivalent time is known to within one hold time $\Delta t$.

**Student:** Then why not use the ramp formula with $R=\Delta V/\Delta t$ and forget the steps?

**Lecturer:** First see what that costs. The ramp takes $\Delta t$ to go from $V_{j-1}$ to $V_j$, with $V_0=0$. Since $w$ rises with voltage, that stretch contributes more than $w(V_{j-1})\Delta t$ and less than $w(V_j)\Delta t$. Summing over $j$, the upper bounds give $t_{\rm stair}$. The lower bounds give $t_{\rm stair}-\Delta t+w(0)\Delta t$, where $w(0)\ge0$ is the limit of $w$ at zero voltage. Hence, for all three laws,

$$t_{\rm stair}-\Delta t<t_{\rm ramp}<t_{\rm stair}.$$

For a long staircase under the exponential law, put $y=\gamma\Delta V$. The difference is

$$t_{\rm stair}-t_{\rm ramp}=\Delta t\left(\frac{1}{1-e^{-y}}-\frac1y\right).$$

Because $1-e^{-y}=y(1-y/2+\dots)$, the bracket tends to $1/2$ as $y\to0$. With fine steps, a completed last step adds half a hold time relative to the ramp.

## Numbers for a model HfO₂ stack

**Student:** Let me try it with steps of 10 mV held for 10 ms.

**Lecturer:** The mean rate is $R=\Delta V/\Delta t=$ 1.0 V/s. For a model stack, take an assumed breakdown voltage of 3 V and an assumed slope $\gamma_{\rm bd}$ of 12 per volt. The staircase then has 300 levels. Equal slopes require $n=\gamma_{\rm bd}V_{\rm bd}=$ 36.0 and $G=\gamma_{\rm bd}V_{\rm bd}^2=$ 108 V.

To see what each law projects, convert the ramp result to an assumed lower voltage $V_u$ of 2 V. Since $t_{\rm ramp}=\tau(V_{\rm bd})$, the definition of $w$ gives $\tau(V_u)=t_{\rm ramp}/w(V_u)$.

| Law | $t_{\rm ramp}$ (ms) | $t_{\rm stair}$, last step complete (ms) | $\tau(V_u)$ from the ramp (s) |
|---|---|---|---|
| Exponential | 83.3 | 88.4 | 1.36 × 10⁴ |
| Power | 81.1 | 86.2 | 1.77 × 10⁵ |
| $1/V$ | 79.1 | 84.2 | 5.19 × 10⁶ |

The exponential staircase entry is the long-staircase formula. The other two are the sums over all levels, and the $1/V$ ramp entry is the integral over $x$. The simple form $V_{\rm bd}^2/(GR)$ would give 83.3 ms there.

**Student:** The same stack cannot have two values of $\tau(V_{\rm bd})$. Why do the ramp and staircase columns differ?

**Lecturer:** They interpret two alternative records, each ending in breakdown at 3 V. The completed staircase consumes more life on the way, so a stack that survives until its end has the larger $\tau(V_{\rm bd})$.

**Student:** And the choice of law hardly matters?

**Lecturer:** At $V_{\rm bd}$, the longest and shortest ramp times differ by a factor of 1.05. At $V_u$, the projected lifetimes differ by a factor of 383, and their order is reversed. In this model, the ramp fixes the equivalent time at breakdown with little dependence on the law, while the lifetime at the lower voltage depends strongly on it.